# Why removing drain injection doubles the source Fermi energy

**Question**

I am working through the ballistic transistor model in which everything is evaluated at the top of the source–drain barrier. The exercise says: one parabolic two-dimensional subband, zero temperature, density at the barrier top held fixed. Show that removing drain injection doubles the source Fermi energy measured from the subband edge.

I have three difficulties. The source contact fixes its own Fermi level, so how can a source Fermi energy change at all? Does "removing drain injection" need an infinite drain voltage, or is there a definite bias at which it is complete? And would the factor of two survive in a real device, say an InGaAs quantum-well transistor at room temperature?

**Answer**

**What changes is the subband edge**

Let $E_1$ be the subband edge at the barrier top and $E_{FS}$ the Fermi level of the source contact. The quantity in the exercise is the difference

$$\mu_S=E_{FS}-E_1 .$$

The contact fixes $E_{FS}$. The edge $E_1$ can move, because it follows the electrostatic potential in the channel. If $\mu_S$ grows, the barrier top has gone down relative to the source.

For the drain, define $\mu_D=E_{FD}-E_1$. A drain bias $V>0$ lowers the drain Fermi level by $qV$, with $q>0$ the elementary charge, so $\mu_D=\mu_S-qV$. A negative $\mu_D$ means that the drain Fermi level lies below the subband edge.

**Which contact fills which states**

Without scattering, an electron at the barrier top moving towards the drain came from the source, and one moving towards the source came from the drain. It keeps its total energy on the way, and the occupation of a state is carried along its trajectory. I also neglect tunnelling and quantum reflection for now. At $T=0$, forward-moving states are therefore full up to $\mu_S$ and backward-moving states up to $\mu_D$, energies being measured from $E_1$.

**Counting the states**

Take a wide channel and an isotropic mass $m$, so that $\varepsilon=\hbar^2k^2/2m$. With two spins and $g$ equivalent valleys, the number of states per unit area in a region of $k$ space is $2g/(2\pi)^2$ times the area of that region. The states below energy $\mu$ fill a disc with $k_\mu^2=2m\mu/\hbar^2$ and hold

$$\frac{2g}{4\pi^2}\,\pi k_\mu^2=\frac{g}{2\pi}\,\frac{2m\mu}{\hbar^2}=D\mu,\qquad D=\frac{gm}{\pi\hbar^2}$$

electrons per area. Measured from the valley minimum, $\varepsilon(\mathbf k)=\varepsilon(-\mathbf k)$, so the velocity $\hbar^{-1}\nabla_{\mathbf k}\varepsilon$ is odd in $\mathbf k$. Each forward-moving state has a backward-moving partner at the same energy. Each direction thus owns half the states, $D\mu/2$, and the total density is

$$n=\frac D2\left[\max(\mu_S,0)+\max(\mu_S-qV,0)\right].$$

The maxima say that a contact whose Fermi level is below the edge contributes nothing at $T=0$.

**The doubling**

With equal injection, $V=0$ and both terms equal $\mu_S$. Call this value $E_0$:

$$n=\frac D2(E_0+E_0)=DE_0,\qquad E_0=\frac nD .$$

With the drain term absent and the same $n$,

$$n=\frac D2\mu_S\quad\Longrightarrow\quad \mu_S=\frac{2n}{D}=2E_0 .$$

This is the required result. In $k$ space, a full disc has been replaced by a half disc of equal area. Its radius is larger by $\sqrt2$, and since energy goes as $k^2$, the Fermi energy is larger by 2.

The number depends on the dimension. For a parabolic band in $d$ dimensions the states below $\mu$ scale as $\mu^{d/2}$. Keeping $n$ with half the states available requires $\mu^{d/2}$ to double, which multiplies $\mu$ by $2^{2/d}$. This equals 2 for $d=2$.

An elliptical mass does not spoil the argument, even if its axes are tilted relative to the current. The symmetry $\varepsilon(\mathbf k)=\varepsilon(-\mathbf k)$ remains, and the area enclosed by a constant-energy curve is still proportional to energy. Only $D$ changes: $m$ becomes the density-of-states mass $\sqrt{m_1m_2}$, where $m_1$ and $m_2$ are the principal masses.

**The bias that is needed**

While both contacts inject, both maxima are positive and

$$n=\frac D2(2\mu_S-qV)\quad\Longrightarrow\quad \mu_S=E_0+\frac{qV}{2},\qquad \mu_D=\mu_S-qV=E_0-\frac{qV}{2}.$$

This holds as long as $\mu_D\ge0$, that is, for $0\le qV\le2E_0$. At $qV=2E_0$ the drain term vanishes and $\mu_S=2E_0$, so the two regimes join continuously. For larger bias $\mu_S$ stays at $2E_0$ and $\mu_D$ keeps falling. At $T=0$ a finite bias is therefore enough.

**Numbers for an InGaAs-like well**

Take the rough values $m=0.05\,m_0$, $g=1$ and $n=10^{12}\ \mathrm{cm^{-2}}$. Then $D=2.089\times10^{13}\ \mathrm{cm^{-2}\,eV^{-1}}$ and

$$E_0=\frac{10^{12}}{2.089\times10^{13}}\ \mathrm{eV}\approx47.9\ \mathrm{meV},\qquad 2E_0\approx95.8\ \mathrm{meV}.$$

Drain injection ends at $V=95.8$ mV. The approach to it, at fixed density, is

| $V$ (mV) | $\mu_S$ (meV) | $\mu_D$ (meV) |
|---:|---:|---:|
| 0 | 47.9 | 47.9 |
| 50 | 72.9 | 22.9 |
| 100 | 95.8 | −4.2 |
| 500 | 95.8 | −404.2 |

The Fermi wavevector rises from 0.251 to 0.354 nm⁻¹, a factor of $\sqrt2$.

The count can also be made without the formula for $D$. I listed the states of a square box of side 2000 nm, with $k_x$ and $k_y$ at half-integer multiples of $2\pi/(2000\ \mathrm{nm})$, and put in 40,000 electrons in order of energy. Using both directions, the last filled level is at 47.85 meV; using forward-moving states alone, it is at 95.73 meV. The ratio is 2.0006, the small deviation coming from the discrete levels. For a tilted elliptical mass, with $\varepsilon=(\hbar^2/2m)(0.6k_x^2+0.6k_xk_y+1.4k_y^2)$ and direction decided by the sign of the velocity, the ratio is 1.998.

**What "fixed density" asks of the gate**

Fixed density is a condition that something has to enforce. Let the gate control the channel through a capacitance $C$ per area, and leave out direct coupling to the drain. If $\phi$ is the channel potential, the electron charge obeys $qn=C(V_G-\phi)+\text{constant}$. Raising $\phi$ lowers the edge, so $\Delta\mu_S=q\Delta\phi$.

To keep $n$ fixed, $V_G-\phi$ must stay fixed. The doubling requires $\Delta\phi=E_0/q$, so the gate voltage must rise by the same amount, here 47.9 mV.

Suppose instead that the gate voltage is held fixed. Write $\mu_0,n_0$ for the state with equal injection and $\mu_1,n_1$ for the state without drain injection. From $q\Delta n=-C\Delta\phi$,

$$n_1=n_0-\frac{C}{q^2}(\mu_1-\mu_0).$$

Insert $n_0=D\mu_0$ and $n_1=D\mu_1/2$, collect $\mu_1$ on the left, and divide by $D$:

$$\mu_1\left(\frac12+x\right)=\mu_0(1+x),\qquad \frac{\mu_1}{\mu_0}=\frac{2(1+x)}{1+2x},\qquad x=\frac{C}{q^2D}.$$

For $x\to0$ the gate charge hardly responds to the channel potential; the density is fixed and the ratio tends to 2. For $x\to\infty$ the gate pins the potential, the edge cannot move, and the ratio tends to 1: the density then halves instead.

With $C=1.5\ \mathrm{\mu F/cm^2}$ and $q^2D=3.35\ \mathrm{\mu F/cm^2}$, $x=0.448$ and

$$\frac{\mu_1}{\mu_0}=\frac{2(1.448)}{1.896}\approx1.53 .$$

The density drops to $1.53/2$ of its initial value, or $7.6\times10^{11}\ \mathrm{cm^{-2}}$.

**Room temperature**

Return to fixed density. At temperature $T$, each direction contributes $D/2$ times

$$\int_0^\infty\frac{d\varepsilon}{1+e^{(\varepsilon-\mu)/kT}}
=\left[-kT\ln\!\left(1+e^{(\mu-\varepsilon)/kT}\right)\right]_0^\infty
=kT\ln\!\left(1+e^{\mu/kT}\right).$$

Equal injection gives $DE_0=DkT\ln(1+e^{\mu_0/kT})$. Source injection alone gives $DE_0=\tfrac12DkT\ln(1+e^{\mu_S/kT})$. Solving each for its Fermi energy,

$$\mu_0=kT\ln\!\left(e^{E_0/kT}-1\right),\qquad \mu_S=kT\ln\!\left(e^{2E_0/kT}-1\right).$$

Since $e^{2a}-1=(e^a-1)(e^a+1)$, the shift is

$$\mu_S-\mu_0=kT\ln\!\left(e^{E_0/kT}+1\right)>E_0 .$$

Also $\mu_0<E_0$. Whenever $\mu_0$ is positive, the shift therefore exceeds $\mu_0$ and the ratio exceeds 2. At 300 K, $kT=25.85$ meV and $E_0/kT\approx1.85$, which gives $\mu_0=43.5$ meV, $\mu_S=95.1$ meV and a ratio of 2.19.

In the opposite limit, $E_0\ll kT$, the shift tends to $kT\ln2$. Both Fermi energies are then negative, and what doubles is the Boltzmann factor $e^{\mu/kT}$, not $\mu$.

At finite temperature the drain never stops injecting completely, but at $V=0.5$ V it supplies only about $4\times10^{-8}$ of the density in this example.

**Band shape, scattering and tunnelling**

Each estimate below changes one assumption. The first two keep $T=0$ and fixed density.

*Nonparabolicity.* Let $\varepsilon(1+\alpha\varepsilon)=\hbar^2k^2/2m$, with $m$ the mass at the subband edge. The area in $k$ space is fixed by $n$ as before, so $\mu(1+\alpha\mu)$ equals $E_0$ with both injections and $2E_0$ with one. The positive root for a right-hand side $A$ is $\mu=(\sqrt{1+4\alpha A}-1)/2\alpha$. For $\alpha=1\ \mathrm{eV^{-1}}$ the two values are 45.8 and 88.0 meV, with ratio 1.92. The ratio falls because the density of states grows with energy.

*Backscattering.* Suppose that a fraction $r$ of the source electrons returns to the barrier top at unchanged energy, with $r$ independent of energy and the returning electrons occupying all backward-moving states of that energy equally. Backward states are then filled to a fraction $r$ even with the drain silent, so $n=\tfrac D2(1+r)\mu_S$ and $\mu_S=2E_0/(1+r)$. For $r=0.1$ the ratio is 1.82.

*A second subband.* A 10 nm well with 0.5 eV barriers and the same constant mass throughout has a subband spacing of 139.7 meV. This exceeds $2E_0$, so the second subband is empty at $T=0$. At 300 K it holds 3.9 % of the electrons when the source injects alone, and the thermal ratio changes from 2.19 to 2.14. At $T=0$ the one-subband result requires $2n/D$ to be below the spacing. Nonparabolicity, left out of this well, lowers the spacing but also adds in-plane states below it, so the permitted density need not fall; in an infinitely deep well it does not depend on $\alpha$ at all. The well is also taken flat: band bending from a one-sided gate and the electron charge (relative permittivity 13.9) lowers the spacing by 4 to 6 meV at these densities and the limit below to about $1.4\times10^{12}\ \mathrm{cm^{-2}}$. For the flat well with constant mass the condition is

$$n<\tfrac12(2.089\times10^{13})(0.1397)\ \mathrm{cm^{-2}}\approx1.5\times10^{12}\ \mathrm{cm^{-2}}.$$

*Tunnelling.* Model the barrier as an inverted parabola that falls by $U=50$ meV at a distance $b=10$ nm from its top. Matching $\tfrac12m\omega^2b^2=U$ gives $\hbar\omega=(\hbar/b)\sqrt{2U/m}=39$ meV. The transmission at longitudinal energy $E$, measured from the top, is $\mathcal T(E)=1/(1+e^{-2\pi E/\hbar\omega})$. Integrating the Schrödinger equation numerically at $E/\hbar\omega=-0.3$, 0 and 0.3 reproduces this formula to within 0.002.

In the current, the velocity cancels the longitudinal density of states. The occupied transverse wavevectors satisfy $|k_y|<\sqrt{2m(\mu_S-E)}/\hbar$, so each energy carries the weight $\mathcal T(E)\sqrt{\mu_S-E}$. With $\mu_S=2E_0$ and energies counted from $-U$ to $\mu_S$, the part below the top carries 7 % of the current. This measures the leakage through the barrier; it does not give the correction to the density or to the factor of two.

**Would a real device show a factor of two?**

The values used here are rough but in the range of InGaAs quantum-well transistors, with a density towards the low end for the on state. The assumption that matters most in these estimates is fixed density: at zero temperature, holding the gate voltage fixed instead moves the ratio from 2 to about 1.5. A positive drain potential that reaches the barrier top also lowers the edge and so raises this ratio, by an amount that depends on the drain coupling and bias. It is not included here and can be as large as the effect itself: a coupling equivalent to a gate rise of $E_0/q=47.9$ mV, about 100 mV per volt at $V=0.5$ V, brings the zero-temperature ratio back to 2. At fixed density, going to 300 K moves the ratio up by about 0.2. At zero temperature, nonparabolicity moves it down by about 0.1 and weak backscattering by about 0.2; these two shifts need not be the same at 300 K. These are separate model estimates, not measured values, and they should not simply be added. At higher densities the second subband and nonparabolicity need to be included from the start. The numerical output below lists the values behind these estimates.

## Computed results

```
in-plane mass: 0.050 m0
density: 1.00e+12 cm^-2
density of states D: 2.089e+13 cm^-2 eV^-1
E0, both injections: 47.88 meV
mu_S, source only: 95.76 meV
bias that ends drain injection: 95.76 mV
Fermi wavevector, both: 0.2507 nm^-1
Fermi wavevector, source only: 0.3545 nm^-1
state count, both: 47.85 meV
state count, source only: 95.73 meV
state count, ratio: 2.0006
state count, tilted mass, ratio: 1.9984
V = 0 mV: mu_S = 47.88 meV, mu_D = 47.88 meV
V = 25 mV: mu_S = 60.38 meV, mu_D = 35.38 meV
V = 50 mV: mu_S = 72.88 meV, mu_D = 22.88 meV
V = 75 mV: mu_S = 85.38 meV, mu_D = 10.38 meV
V = 100 mV: mu_S = 95.76 meV, mu_D = -4.24 meV
V = 500 mV: mu_S = 95.76 meV, mu_D = -404.24 meV
gate rise for fixed density: 47.88 mV
gate capacitance: 1.50 uF/cm^2
quantum capacitance q^2 D: 3.35 uF/cm^2
capacitance ratio x: 0.448
fixed gate voltage, ratio: 1.527
fixed gate voltage, density: 7.636e+11 cm^-2
temperature: 300 K, kT = 25.85 meV
300 K, both: 43.46 meV
300 K, source only: 95.11 meV
300 K, ratio: 2.188
300 K, drain share of density at 0.5 V: 4.3e-08
nonparabolicity alpha: 1.00 eV^-1
nonparabolic, both: 45.78 meV
nonparabolic, source only: 88.01 meV
nonparabolic, ratio: 1.922
backscattered fraction: 0.10
backscattering, ratio: 1.818
well width: 10.0 nm, offset: 0.50 eV
subband spacing: 139.7 meV
300 K, two subbands, both: 42.75 meV
300 K, two subbands, source only: 91.31 meV
300 K, two subbands, ratio: 2.136
second-subband share, source only: 3.86 %
barrier falls 50 meV in 10 nm
barrier energy hbar omega: 39.0 meV
tunnelling share of current at T = 0: 7.0 %
```
